# The Microscopic Cole-Hopf Transform of Asymmetric Exclusion Growth: a program that tests the result

```python
"""
Result under test: the exponential (Gartner / microscopic Cole-Hopf) transform
of the asymmetric exclusion process.
Heights h(x) differ by +1 or -1 between neighbouring columns.  A local minimum
rises by 2 at rate p; a local maximum falls by 2 at rate q.  With
    lam = ln(p/q)/2,  D = sqrt(p q),  nu = (sqrt(p)-sqrt(q))**2,
Z = exp(-lam h + nu t) obeys dZ = D (Z_right + Z_left - 2 Z) dt + dM, where M is
a jump martingale with bracket rate
    (p+q)(Z^2 + Z_right Z_left) - 2 D Z (Z_right + Z_left).
u_r denotes the column-averaged two-point function E[Z(x) Z(x+r)].
"""
from itertools import product
import numpy as np
from scipy import constants
from scipy.linalg import expm, eigh_tridiagonal
from scipy.sparse import coo_matrix, identity
from scipy.special import erf


def parameters(p, q):
    return 0.5 * np.log(p / q), np.sqrt(p * q), (np.sqrt(p) - np.sqrt(q)) ** 2


def moves(slopes, p, q):
    """All allowed moves: (column, new slopes, height change, rate)."""
    result = []
    for x in range(len(slopes)):
        left, right = slopes[x - 1], slopes[x]
        if left == right:
            continue
        new = list(slopes)
        new[x - 1], new[x] = right, left
        if left == -1:
            result.append((x, tuple(new), 2, p))
        else:
            result.append((x, tuple(new), -2, q))
    return result


def exponential_field(slopes, h0, lam):
    heights = h0 + np.concatenate(([0], np.cumsum(slopes[:-1])))
    return np.exp(-lam * heights)


# ---- Local identities on every slope pattern, tilted rings included ----
p, q, size = 2.0, 1.0, 6
lam, D, nu = parameters(p, q)
drift_error = bracket_error = 0.0
for slopes in product((-1, 1), repeat=size):
    Z = exponential_field(slopes, 0, lam)
    gain = sum(slopes)
    right, left = np.roll(Z, -1), np.roll(Z, 1)
    right[-1] *= np.exp(-lam * gain)
    left[0] *= np.exp(lam * gain)
    drift, bracket = np.zeros(size), np.zeros((size, size))
    for x, new, dh, rate in moves(slopes, p, q):
        dZ = exponential_field(new, dh if x == 0 else 0, lam) - Z
        drift += rate * dZ
        bracket += rate * np.outer(dZ, dZ)
    linear = D * (right + left - 2 * Z) - nu * Z
    closed = (p + q) * (Z**2 + right * left) - 2 * D * Z * (right + left)
    split = (2 * nu * Z**2 + nu * Z * (right + left - 2 * Z)
             + (p + q) * (right - Z) * (left - Z))
    drift_error = max(drift_error, np.max(np.abs(drift - linear)))
    bracket_error = max(bracket_error,
                        np.max(np.abs(bracket - np.diag(closed))),
                        np.max(np.abs(bracket - np.diag(split))))
assert drift_error < 1e-11 and bracket_error < 1e-10


# ---- Only one nonzero exponent permits a linear law ----
def linear_law_residual(exponent):
    up, down = np.exp(exponent), np.exp(-exponent)
    matrix = np.array([[2 * down, -1], [2 * up, -1], [up + down, -1]])
    target = np.array([p * (down**2 - 1), q * (up**2 - 1), 0.0])
    best = np.linalg.lstsq(matrix, target, rcond=None)[0]
    return np.linalg.norm(matrix @ best - target)


assert linear_law_residual(lam) < 1e-12
wrong_residual = min(linear_law_residual(f * lam) for f in (-1, 0.5, 1.5))
assert wrong_residual > 1e-2

# ---- Full master equation with heights resolved, on an untilted ring ----
configs = [c for c in product((-1, 1), repeat=size) if sum(c) == 0]
index = {c: i for i, c in enumerate(configs)}
count, cutoff = len(configs), 25
n_states = count * (2 * cutoff + 1)
rows, cols, rates = [], [], []
fields = np.zeros((n_states, size))
for m in range(-cutoff, cutoff + 1):
    for c in configs:
        state = (m + cutoff) * count + index[c]
        fields[state] = exponential_field(c, 2 * m, lam)
        for x, new, dh, rate in moves(c, p, q):
            m_new = m + (dh // 2 if x == 0 else 0)
            if abs(m_new) <= cutoff:
                rows += [(m_new + cutoff) * count + index[new], state]
                cols += [state, state]
                rates += [rate, -rate]
generator = coo_matrix((rates, (rows, cols)), shape=(n_states,) * 2).tocsr()
clock = (p + q) * size / 2
jump_matrix = identity(n_states, format="csr") + generator / clock


def evolve(slopes, time):
    """Uniformization: nonnegative terms keep the small tails accurate."""
    term = np.zeros(n_states)
    term[cutoff * count + index[slopes]] = np.exp(-clock * time)
    total = term.copy()
    for k in range(1, 180):
        term = jump_matrix @ term * (clock * time / k)
        total += term
    return total


def two_point(probability):
    return np.array([np.mean(probability @ (fields * np.roll(fields, -r, 1)))
                     for r in range(size // 2 + 1)])


time = 2.0
rough_start, zigzag = (1, 1, -1, 1, -1, -1), (1, -1) * (size // 2)
prob = evolve(rough_start, time)
assert abs(prob.sum() - 1) < 1e-11
ring = np.roll(np.eye(size), 1, 0) + np.roll(np.eye(size), -1, 0)
laplacian = ring - 2 * np.eye(size)
start_field = exponential_field(rough_start, 0, lam)
kernel_mean = np.exp(-nu * time) * expm(D * time * laplacian) @ start_field
mean_error = np.max(np.abs(prob @ fields - kernel_mean))
assert mean_error < 1e-9

short_time = 0.3
zig_master = (evolve(zigzag, short_time) @ fields)[:2]


def zigzag_mean(lam, D, nu, t):
    fast = (1 - np.exp(-lam)) / 2 * np.exp(-4 * D * t)
    return np.exp(-nu * t) * ((1 + np.exp(-lam)) / 2 + np.array([fast, -fast]))


zig_formula = zigzag_mean(lam, D, nu, short_time)
assert np.allclose(zig_master, zig_formula, atol=1e-10, rtol=0)

# ---- Closed second moments on the ring ----
ch = np.cosh(lam)
pair_matrix = np.array([[ch - 2, 1, 0], [1, -2, 1], [0, 2, -2]])
u_start = np.array([np.mean(start_field * np.roll(start_field, -r))
                    for r in range(size // 2 + 1)])
u_master = np.exp(2 * nu * time) * two_point(prob)
u_closed = expm(2 * D * time * pair_matrix) @ u_start[1:]
pair_error = np.max(np.abs(u_master[1:] - u_closed))
assert pair_error < 1e-8
assert abs(u_master[0] - ch * u_master[1]) < 1e-9

# ---- Stationarity of uniform slopes and their velocity ----
slope_generator = np.zeros((count, count))
velocity_ring = 0.0
for c in configs:
    for x, new, dh, rate in moves(c, p, q):
        slope_generator[index[new], index[c]] += rate
        slope_generator[index[c], index[c]] -= rate
        if x == 0:
            velocity_ring += dh * rate / count
assert np.max(np.abs(slope_generator @ np.ones(count))) < 1e-12
assert abs(velocity_ring - (p - q) / 2 * size / (size - 1)) < 1e-12
velocity_line = sum(0.25 * dh * rate for dh, rate in ((2, p), (-2, q)))
assert abs(velocity_line - (p - q) / 2) < 1e-12

# ---- Weak-asymmetry limit on a long half-line of separations, D = 1 ----
tau = 1.0
continuum = np.exp(tau / 2) * (1 + erf(np.sqrt(tau / 2)))
limit_rows = []
n_sep = 1500
for weak in (0.4, 0.2, 0.1):
    ch = np.cosh(weak)
    diagonal = np.full(n_sep, -2.0)
    diagonal[0], diagonal[-1] = ch - 2, -1.0
    values, vectors = eigh_tridiagonal(diagonal, np.ones(n_sep - 1))
    bound = (ch - 1) ** 2 / ch
    assert abs(values[-1] / bound - 1) < 1e-4
    separation = np.arange(1, n_sep + 1)
    initial = np.where(separation % 2 == 0,
                       (1 + np.exp(-2 * weak)) / 2, np.exp(-weak))
    weights = vectors[0] * (vectors.T @ initial)
    t_end = tau / weak**4
    u1 = weights @ np.exp(2 * values * t_end)
    u1_integral = weights @ (np.expm1(2 * values * t_end) / (2 * values))
    gradient_noise = 2 * ch * (u1 - initial[0]) / 2
    main_noise = 2 * (2 * (ch - 1)) * ch * u1_integral
    normalized = ch * u1 / ((1 + np.exp(-weak)) / 2) ** 2
    limit_rows.append((weak, gradient_noise / main_noise, normalized))
    assert abs(normalized / continuum - 1) < 2 * weak**2
for coarse, fine in zip(limit_rows, limit_rows[1:]):
    assert 3 < coarse[1] / fine[1] < 5

# ---- Gap between typical and annealed growth at small exponent ----
small_lam, small_D, small_nu = parameters(np.exp(0.1), np.exp(-0.1))
small_gap = small_lam * np.sinh(0.1) - small_nu
assert abs(small_gap / (small_D * small_lam**4 / 12) - 1) < 0.01

# ---- Worked example: fully kinked step, rough GaAs(001) growth regime ----
temperature, attempt = 870.0, 1e13
terrace_barrier, bond = 1.55, 0.24
cell, supersaturation, terrace = 0.40, 1.5, 10.0
kT = constants.k * temperature / constants.e
q_step = attempt * np.exp(-(terrace_barrier + 2 * bond) / kT)
p_step = supersaturation * q_step
lam_s, D_s, nu_s = parameters(p_step, q_step)
column = cell / np.sqrt(2)
v_step = (p_step - q_step) / 2 * column
v_annealed = nu_s / lam_s * column
nonlinear_length = column / lam_s**2
nonlinear_time = 1 / (D_s * lam_s**4)
sample_time = 0.1
sample_mean = zigzag_mean(lam_s, D_s, nu_s, sample_time)

# Effects left out of the exclusion model
edge_occupancy = supersaturation * np.exp(-bond / kT)
flux = v_step / terrace
terrace_diffusion = cell**2 * attempt * np.exp(-terrace_barrier / kT) / 4
equilibrium_density = np.exp(-2 * bond / kT)
supply_excess = flux * terrace**2 / (8 * terrace_diffusion)
edge_excess = (supersaturation - 1) * equilibrium_density
supply_ratio = supply_excess / edge_excess
needed_barrier = max(0.0, kT * np.log(supply_ratio / 0.1))
slowed_velocity = v_step * np.exp(-needed_barrier / kT)
contact_length = (terrace / column) ** 2 * column

print(f"Test rates p, q (1/time unit): {p:.1f}, {q:.1f}")
print(f"Test exponent lam: {lam:.5f}; D: {D:.5f}; nu: {nu:.5f}")
print(f"Largest drift identity error: {drift_error:.1e}")
print(f"Largest bracket identity error: {bracket_error:.1e}")
print(f"Smallest residual, wrong exponents: {wrong_residual:.3f}")
print(f"Ring columns: {size}; height-resolved states: {n_states}")
print(f"Error in E exp(-lam h), master vs kernel: {mean_error:.1e}")
print(f"Zigzag test time (time units): {short_time:.1f}")
print(f"Zigzag E exp(-lam h), master, even/odd: "
      f"{zig_master[0]:.6f} / {zig_master[1]:.6f}")
print(f"Zigzag E exp(-lam h), formula, even/odd: "
      f"{zig_formula[0]:.6f} / {zig_formula[1]:.6f}")
print(f"Two-point test time (time units): {time:.1f}")
print(f"Two-point u0, u1 from master: {u_master[0]:.6f}, {u_master[1]:.6f}")
print(f"Two-point closure error: {pair_error:.1e}")
print(f"Stationary velocity, ring / line (height/time): "
      f"{velocity_ring:.3f} / {velocity_line:.3f}")
print(f"Scaled time tau = D lam^4 t: {tau:.1f}")
for weak, share, moment in limit_rows:
    print(f"lam {weak:.1f}: gradient/main noise {share:.5f}; "
          f"normalized second moment {moment:.4f}")
print(f"Continuum normalized second moment: {continuum:.4f}")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Attempt rate (rough): {attempt:.0e} 1/s")
print(f"Terrace barrier, bond (rough): {terrace_barrier:.2f}, {bond:.2f} eV")
print(f"Surface cell: {cell:.2f} nm; column spacing: {column:.4f} nm")
print(f"Supersaturation p/q: {supersaturation:.2f}")
print(f"Driving force per atom: {2 * lam_s * kT:.5f} eV")
print(f"Detachment q, attachment p: {q_step:.3f}, {p_step:.3f} 1/s")
print(f"Step lam: {lam_s:.5f}; D: {D_s:.3f} 1/s; nu: {nu_s:.4f} 1/s")
print(f"Stationary step velocity, long-step limit: {v_step:.4f} nm/s")
print(f"Annealed velocity nu/lam, zigzag start: {v_annealed:.4f} nm/s")
print(f"Velocity difference: {v_step - v_annealed:.5f} nm/s")
print(f"Leading-order difference D lam^3/12: "
      f"{D_s * lam_s**3 / 12 * column:.5f} nm/s")
print(f"Nonlinear length, time: {nonlinear_length:.2f} nm, "
      f"{nonlinear_time:.1f} s")
print(f"E exp(-lam h) at {sample_time:.1f} s, even/odd: "
      f"{sample_mean[0]:.5f} / {sample_mean[1]:.5f}")
print(f"Neglected straight-edge occupancy: {edge_occupancy:.4f}")
print(f"Terrace width: {terrace:.0f} nm; matching flux: {flux:.4f} ML/s")
print(f"Terrace diffusion coefficient: {terrace_diffusion:.1f} nm2/s")
print(f"Equilibrium adatom coverage: {equilibrium_density:.5f} ML")
print(f"Edge excess coverage: {edge_excess:.5f} ML")
print(f"Terrace excess needed for supply: {supply_excess:.5f} ML")
print(f"Supply excess / edge excess: {supply_ratio:.2f}")
print(f"Extra attachment barrier for ratio 0.1: {needed_barrier:.3f} eV")
print(f"Step velocity with that barrier: {slowed_velocity:.4f} nm/s")
print(f"Step length at which wandering spans a terrace: "
      f"{contact_length:.0f} nm")
print("verified")
```

Output:

```
Test rates p, q (1/time unit): 2.0, 1.0
Test exponent lam: 0.34657; D: 1.41421; nu: 0.17157
Largest drift identity error: 1.4e-15
Largest bracket identity error: 2.8e-14
Smallest residual, wrong exponents: 0.070
Ring columns: 6; height-resolved states: 1020
Error in E exp(-lam h), master vs kernel: 1.0e-15
Zigzag test time (time units): 0.3
Zigzag E exp(-lam h), master, even/odd: 0.836217 / 0.785245
Zigzag E exp(-lam h), formula, even/odd: 0.836217 / 0.785245
Two-point test time (time units): 2.0
Two-point u0, u1 from master: 0.582843, 0.549510
Two-point closure error: 3.3e-16
Stationary velocity, ring / line (height/time): 0.600 / 0.500
Scaled time tau = D lam^4 t: 1.0
lam 0.4: gradient/main noise 0.06963; normalized second moment 2.7898
lam 0.2: gradient/main noise 0.01797; normalized second moment 2.7782
lam 0.1: gradient/main noise 0.00453; normalized second moment 2.7753
Continuum normalized second moment: 2.7743
Temperature: 870 K; kT: 0.07497 eV
Attempt rate (rough): 1e+13 1/s
Terrace barrier, bond (rough): 1.55, 0.24 eV
Surface cell: 0.40 nm; column spacing: 0.2828 nm
Supersaturation p/q: 1.50
Driving force per atom: 0.03040 eV
Detachment q, attachment p: 17.399, 26.098 1/s
Step lam: 0.20273; D: 21.309 1/s; nu: 0.8788 1/s
Stationary step velocity, long-step limit: 1.2303 nm/s
Annealed velocity nu/lam, zigzag start: 1.2261 nm/s
Velocity difference: 0.00420 nm/s
Leading-order difference D lam^3/12: 0.00419 nm/s
Nonlinear length, time: 6.88 nm, 27.8 s
E exp(-lam h) at 0.1 s, even/odd: 0.83185 / 0.83182
Neglected straight-edge occupancy: 0.0611
Terrace width: 10 nm; matching flux: 0.1230 ML/s
Terrace diffusion coefficient: 419.9 nm2/s
Equilibrium adatom coverage: 0.00166 ML
Edge excess coverage: 0.00083 ML
Terrace excess needed for supply: 0.00366 ML
Supply excess / edge excess: 4.42
Extra attachment barrier for ratio 0.1: 0.284 eV
Step velocity with that barrier: 0.0278 nm/s
Step length at which wandering spans a terrace: 354 nm
verified
```
